# Rytov's Folded Acoustic Phonons and the First Raman Doublet of a Superlattice

## 1. A stack that does not reflect

Sound travels along the normal \(z\) of a periodic stack. Each period has a layer of density \(\rho_1\), longitudinal sound speed \(v_1\) and thickness \(d_1\), and a layer with \(\rho_2,v_2,d_2\). The period is \(D=d_1+d_2\). Define the impedances and transit times

\[
Z_j=\rho_jv_j,\qquad t_j=\frac{d_j}{v_j},\qquad t=t_1+t_2,\qquad v=\frac Dt .
\]

All fields oscillate at angular frequency \(\omega\), and the common time factor is dropped. A wave \(u=e^{ikz}\) with \(k=\omega/v_j\) carries the stress \(\sigma=\rho_jv_j^2u'=i\omega Z_ju\); a wave running backwards carries \(-i\omega Z_ju\). Let a wave of unit amplitude in layer 1 meet layer 2, with reflected amplitude \(r\) and transmitted amplitude \(\tau\). Continuity of displacement and stress gives

\[
1+r=\tau,\qquad Z_1(1-r)=Z_2\tau\quad\Rightarrow\quad r=\frac{Z_1-Z_2}{Z_1+Z_2}.
\]

If \(Z_1=Z_2\), nothing is reflected, even when the speeds differ. The wave then gains the phase \(\omega t\) in each period. A Bloch wave gains \(qD\), where \(q\) is defined only up to multiples of \(2\pi/D\). Hence

\[
\omega=v\left|q+\frac{2\pi m}{D}\right|,\qquad m=0,\pm1,\pm2,\dots
\]

This is one straight line folded into the zone \(|q|\le\pi/D\). For small \(q>0\), the terms \(m=\mp1\) give the pair

\[
\omega=v\left(\frac{2\pi}{D}\mp q\right).
\]

The two frequencies meet at \(q=0\). Light scattered backwards probes a small but finite \(q\), so it finds them separated by \(2vq\). An impedance difference generally adds a gap at \(q=0\); equal transit times are an exception, shown in section 5. The observed doublet contains both effects and is not simply the pair of zone-centre frequencies.

## 2. One layer as a matrix

The assumptions are an infinite periodic stack, loss-free continuum elasticity, perfect bonding and motion along \(z\) only. The layers are isotropic, or cubic and grown along [001], so that longitudinal motion stays longitudinal.

Newton's law is \(-\rho\omega^2u=\sigma'\) with \(\sigma=\rho v^2u'\). Inside a layer it becomes \(u''=-k^2u\). With \(u_0,\sigma_0\) the values at the left face, and \(\rho v^2k=Z\omega\),

\[
u(z)=u_0\cos kz+\frac{\sigma_0}{Z\omega}\sin kz,
\]
\[
\sigma(z)=-Z\omega\,u_0\sin kz+\sigma_0\cos kz .
\]

At the right face \(kz=\omega t_j\equiv\varphi_j\). The layer therefore acts on the column \((u,\sigma)\) as

\[
M_j=\begin{pmatrix}\cos\varphi_j&\dfrac{\sin\varphi_j}{Z_j\omega}\\[2mm]-Z_j\omega\sin\varphi_j&\cos\varphi_j\end{pmatrix},\qquad \det M_j=1 .
\]

Both \(u\) and \(\sigma\) are continuous, so one period is described by \(M=M_2M_1\).

## 3. Rytov's equation

The diagonal elements of the product are

\[
M_{11}=\cos\varphi_1\cos\varphi_2-\frac{Z_1}{Z_2}\sin\varphi_1\sin\varphi_2,
\]
\[
M_{22}=\cos\varphi_1\cos\varphi_2-\frac{Z_2}{Z_1}\sin\varphi_1\sin\varphi_2 .
\]

Bloch's theorem requires \((u,\sigma)\) to be multiplied by \(e^{iqD}\) over a period, so \(e^{iqD}\) is an eigenvalue of \(M\). Since \(\det M=1\), the other eigenvalue is \(e^{-iqD}\). Their sum is the trace, and therefore

\[
\boxed{\cos qD=\cos\omega t_1\cos\omega t_2-\frac12\left(\frac{Z_1}{Z_2}+\frac{Z_2}{Z_1}\right)\sin\omega t_1\sin\omega t_2 }
\]

To separate folding from reflection, define the contrast

\[
\varepsilon=\frac{|Z_1-Z_2|}{\sqrt{Z_1Z_2}},\qquad
\frac12\left(\frac{Z_1}{Z_2}+\frac{Z_2}{Z_1}\right)=1+\frac{\varepsilon^2}{2}.
\]

The unit term combines with the cosines into \(\cos(\varphi_1+\varphi_2)\):

\[
\cos qD=\cos\omega t-\frac{\varepsilon^2}{2}\sin\omega t_1\sin\omega t_2. \tag{1}
\]

**Long waves.** For small \(\omega\) and \(q\), expansion of (1) to second order gives

\[
(qD)^2=\omega^2\left(t^2+\varepsilon^2t_1t_2\right).
\]

Because \(\rho_jd_j=Z_jt_j\) and \(d_j/(\rho_jv_j^2)=t_j/Z_j\), the bracket equals

\[
(\rho_1d_1+\rho_2d_2)\left(\frac{d_1}{\rho_1v_1^2}+\frac{d_2}{\rho_2v_2^2}\right).
\]

The stack then behaves as a uniform medium with the mean density and the mean compliance. With contrast, its sound speed is below \(v\), and only slightly so when \(\varepsilon\) is small.

## 4. The two modes at the zone centre

Put \(q=0\), \(x=\varphi_1/2\), \(y=\varphi_2/2\) and \(\beta=Z_1/Z_2\). The double-angle formulas give

\[
1-\cos2x\cos2y=2(\cos^2x\sin^2y+\sin^2x\cos^2y),
\]
\[
\sin2x\sin2y=4\sin x\cos x\sin y\cos y .
\]

Rytov's equation at \(q=0\) therefore factorizes:

\[
\begin{aligned}
0=2&\,(\cos x\sin y+\beta\sin x\cos y)\\
&\times(\cos x\sin y+\beta^{-1}\sin x\cos y).
\end{aligned}
\]

Where the cosines do not vanish, the two families of solutions are

\[
Z_1\tan x+Z_2\tan y=0,\qquad Z_2\tan x+Z_1\tan y=0. \tag{2}
\]

Their symmetry follows from the mirror planes at the layer centres. Measure \(z\) from the centre of layer 1 and \(z'\) from the centre of the next layer 2. Their interface is at \(z=d_1/2\), \(z'=-d_2/2\).

- **Even displacement.** Take \(u=P\cos k_1z\) and \(u=Q\cos k_2z'\). Continuity gives \(P\cos x=Q\cos y\) and \(-Z_1P\sin x=Z_2Q\sin y\). Division gives the first condition in (2).
- **Odd displacement.** Take \(u=P\sin k_1z\) and \(u=Q\sin k_2z'\). Continuity gives \(P\sin x=-Q\sin y\) and \(Z_1P\cos x=Z_2Q\cos y\). Division gives the second condition.

The strain \(u'\) has the opposite parity to \(u\).

## 5. Expansion around the first folded centre

Let

\[
W_0=\frac{2\pi}{t},\qquad \omega=W_0+\frac Xt,\qquad a=\frac{2\pi t_1}{t},\qquad \eta=\frac{t_1-t_2}{t}.
\]

Then \(\varphi_1+\varphi_2=2\pi+X\) and \(\varphi_1-\varphi_2=2\pi\eta+\eta X\). Since \(2a=2\pi(1+\eta)\), the cosine of the difference is \(\cos(2a+\eta X)\). Writing the product of sines in (1) as half a difference of cosines gives, without approximation,

\[
\cos qD=\cos X-\frac{\varepsilon^2}{4}\left[\cos(2a+\eta X)-\cos X\right].
\]

Now let \(\varepsilon\), \(qD\) and \(X\) be small and of the same order. Through third order the bracket may be replaced by

\[
\cos2a-\eta X\sin2a-1=-2\sin^2a-\eta X\sin2a .
\]

Expanding the other cosines and multiplying by \(-2\) gives

\[
X^2-\frac{\varepsilon^2\eta\sin2a}{2}X=(qD)^2+\varepsilon^2\sin^2a+O(\varepsilon^4).
\]

Complete the square. The square of half the linear coefficient is itself of fourth order and can be dropped. Division by \(t\) then gives

\[
\boxed{\omega_\pm=W_0+\frac{\varepsilon^2(t_1-t_2)\sin2a}{4t^2}\pm\sqrt{(vq)^2+\left(\frac{\varepsilon\sin a}{t}\right)^2}} \tag{3}
\]

An error of fourth order in \(X^2\), divided by \(2X\), is of third order in \(X\), provided the square root is of first order. This was tested with \(\ln(Z_1/Z_2)=qD=0.1\) and then \(0.05\), at fixed transit times. Halving both reduced the largest error of (3), relative to Rytov's equation, by a factor of 8.00, as a third-order error requires.

**The gap.** At \(q=0\), equation (3) gives the separation

\[
\Delta=\frac{2\varepsilon|\sin a|}{t}=\frac{W_0\,\varepsilon|\sin a|}{\pi}.
\]

The sine comes from interference. The two faces of layer 1 reflect with opposite signs, and the second echo has the extra phase \(2a\). To first order in \(r\), the sum is \(r(1-e^{2ia})=-2ir\,e^{ia}\sin a\). At fixed \(\varepsilon\) and \(t\), this leading-order gap is largest when one layer takes a quarter of the transit time.

For \(t_1=t_2\) the gap closes in the full equation too. With \(\varphi_1=\varphi_2=\varphi\), equation (1) at \(q=0\) becomes \((2+\varepsilon^2/2)\sin^2\varphi=0\), which has a double root at \(\varphi=\pi\).

## 6. Which zone-centre mode scatters light

Strain changes the permittivity in proportion to \(p(z)u'\), where \(p\) is the photoelastic constant of the layer. In backscattering the incident and scattered waves together supply a phase factor with wavenumber \(q\). Up to complex conjugation, the amplitude per period is

\[
S=\int_0^D p(z)\,u'(z)\,e^{-iqz}\,dz .
\]

At \(q=0\), \(p\) is even about the layer centres. The even-displacement mode has odd strain, so \(S=0\) and the mode is silent. The odd-displacement mode has even strain and can scatter. Its displacement changes across the two layers add to zero over a period, so \(S=(p_1-p_2)\Delta u_1\), with \(\Delta u_1\) the change across layer 1. Photoelastic scattering at \(q=0\) thus needs different photoelastic constants. This amplitude leaves out the motion of the interfaces. If the layers have different refractive indices \(n_1,n_2\), the odd mode changes the thickness of layer 1 by \(\Delta u_1\) and adds \((n_1^2-n_2^2)\Delta u_1\) to \(S\), with \(p\) taken as the permittivity change per unit strain. The even mode stays silent. This term is neglected below. The mirror planes belong to the continuum model. A zinc-blende [001] superlattice such as (GaAs)₁₄(AlAs)₇ has no mirror plane normal to \(z\), and its symmetry lets the even mode modulate the off-diagonal permittivity component \(xy\) in the cubic axes, which \(S\) does not contain. "Silent" therefore means silent in the amplitude \(S\).

To find whether the active mode is the upper or the lower one, use \(x+y=\pi+X/2\). Then

\[
\tan y=-\tan\left(x-\frac X2\right)\simeq-\tan x+\frac{X}{2\cos^2x}.
\]

Insert this in the second condition of (2):

\[
(Z_2-Z_1)\tan x+\frac{Z_1X}{2\cos^2x}=0
\;\Rightarrow\;X=\frac{Z_1-Z_2}{Z_1}\sin2x .
\]

To first order \(2x=a\), and \(Z_1\) in the denominator may be replaced by \(\sqrt{Z_1Z_2}\). The active mode lies at \(W_0+A\), with

\[
A=\frac{(Z_1-Z_2)\sin a}{t\sqrt{Z_1Z_2}} .
\]

Exchanging the impedances in the condition reverses the sign, so the silent mode lies at \(W_0-A\).

## 7. Why two lines appear at finite \(q\)

Without contrast, the modes at \(q\) are travelling waves with offsets \(\pm vq\) from \(W_0\). Each is an equal mixture of an odd and an even standing wave. In the standing-wave basis, folding is therefore an off-diagonal coupling \(vq\), once the phases of the basis are chosen suitably. Contrast supplies the diagonal offsets \(\pm A\). To first order the two effects add:

\[
H=\begin{pmatrix}A&vq\\vq&-A\end{pmatrix},\qquad R=\sqrt{A^2+(vq)^2}.
\]

The eigenvalues \(\pm R\) reproduce the square root in (3). For the lower line, the amplitudes \(c_o,c_e\) of the odd and even modes satisfy \((A+R)c_o+vq\,c_e=0\). Since \((vq)^2=(R-A)(R+A)\), normalization gives

\[
|c_o|^2=\frac{(vq)^2}{(vq)^2+(R+A)^2}=\frac12\left(1-\frac AR\right).
\]

To leading order only the odd part scatters, so this is the lower line's share of the total strength. The upper line has the share \((1+A/R)/2\).

There are two limits.

- **Folding dominates, \(vq\gg|A|\).** The half splitting is \(R\simeq vq+A^2/(2vq)\), and the two-state shares approach one half each. This also needs \(qD\ll1\), because the strain of a travelling wave grows with its frequency: for the transit times of section 8 with the contrast removed, \(qD=0.57\) and no thermal factor, the lower line has the share 0.42.
- **The gap dominates, \(vq\ll|A|\).** The half splitting approaches \(|A|\). The line that becomes silent retains only the share \((vq)^2/(4A^2)\).

The share formula was tested at \(\ln(Z_1/Z_2)=qD=0.02\). Numerical Bloch modes gave a lower-line share of 0.845, and the formula gives 0.847.

## 8. A superlattice in numbers

Take rough room-temperature values in the regime of GaAs/AlAs: 4 nm with \(\rho_1=5.3\) g/cm³ and \(v_1=4.7\) km/s, then 2 nm with \(\rho_2=3.8\) g/cm³ and \(v_2=5.7\) km/s. Since 1 km/s is 1 nm/ps,

\[
t=\frac{4.0}{4.7}+\frac{2.0}{5.7}=0.8511+0.3509=1.202\ \text{ps},
\]
\[
v=\frac{6.0}{1.202}=4.99\ \text{km/s}.
\]

The impedances are 24.91 and 21.66 in units of \(10^6\) kg m⁻² s⁻¹, so \(\varepsilon=0.140\). The folded centre is \(W_0=2\pi/t\), which corresponds to 27.75 cm⁻¹.

**Wavenumber.** The light has \(\lambda=514.5\) nm, and the rough indices are \(4.2+0.4i\) for GaAs and 3.3 for AlAs. The electric field lies in the layers and is continuous across them, so for a period much shorter than the wavelength the permittivities are averaged by thickness. The resulting index is \(3.92+0.29i\). Neglecting the small photon energy loss,

\[
q=\frac{4\pi\times3.92}{514.5\ \text{nm}}=0.0957\ \text{nm}^{-1}.
\]

This is 18% of the distance from the zone centre to the zone edge.

**Lines.** In wavenumber units \(vq=2.537\) cm⁻¹. With \(\sin a=-0.966\), the active-mode offset is \(A=-0.597\) cm⁻¹. It is negative because GaAs has the larger impedance and takes more than half of the transit time. Hence

\[
R=\sqrt{2.537^2+0.597^2}=2.606\ \text{cm}^{-1}.
\]

The second-order centre shift is only 0.0045 cm⁻¹. Equation (3) gives 25.150 and 30.363 cm⁻¹, while Rytov's equation gives 25.154 and 30.360 cm⁻¹. A finite-element solution built from densities and stiffnesses agrees with the latter pair to the printed digits. These digits compare methods; the rough inputs justify only the following values, each uncertain by about 0.6 cm⁻¹ (0.02 THz):

\[
\omega_-\approx25\ \text{cm}^{-1}\ (0.75\ \text{THz}),\qquad
\omega_+\approx30\ \text{cm}^{-1}\ (0.91\ \text{THz}).
\]

At \(q=0\) the active and silent modes lie at 27.16 and 28.35 cm⁻¹, a gap of 1.19 cm⁻¹. This gap is sensitive to the rough inputs, because \(\varepsilon\) is a small difference of impedances: typical tabulated densities and stiffnesses give \(\varepsilon\) between about 0.15 and 0.17 and a gap between about 1.3 and 1.5 cm⁻¹, and they move the two backscattering lines up by as much as 0.6 cm⁻¹. The computed splitting at the backscattering \(q\) is 5.21 cm⁻¹, and most of it is folding: without contrast it would be \(2vq=5.07\) cm⁻¹.

**Strengths.** The two-state formula gives the lower line the share \((1+0.597/2.606)/2=0.61\). The numerical modes, with scattering in GaAs only and the Stokes factor \((n_B+1)/\omega\) at 300 K, give 0.63; \(n_B\) is the thermal phonon occupation. The closeness of the two shares is partly accidental: the formula omits both the Stokes factor, which favours the lower line, and higher-order corrections in \(qD\) and \(\varepsilon\). Interface motion, which both shares omit, moves the numerical share by about 0.01 for \(|p_1|\approx45\) and by up to 0.03 for \(|p_1|\approx20\), in a direction set by the sign of \(p_1\). Both lines should therefore be visible in this model.

**Period.** To first order the doublet centre gives \(D=2\pi v/\bar\omega\), with \(\bar\omega\) the mean of the two frequencies. The computed lines return 5.999 nm for the 6 nm input. This measures the error of the formula, not of an experiment: at fixed \(\bar\omega\), a 1% error in \(v\) gives a 1% error in \(D\). The centre fixes \(t\), and \(v\) depends on the thickness ratio, which must be known: moving 0.28 nm from AlAs to GaAs at a fixed 6 nm period and keeping the nominal \(v\) returns 6.05 nm.

## 9. Absorption and real superlattices

Let \(\alpha\) be the absorption coefficient for intensity. The light field decays as \(e^{-\alpha z/2}\) on the way in and again on the way out. For a wavenumber mismatch \(\kappa\), the scattered power is proportional to

\[
\left|\int_0^\infty e^{-\alpha z+i\kappa z}dz\right|^2=\frac1{\alpha^2+\kappa^2}.
\]

It falls to half at \(\kappa=\pm\alpha\), so the full width in \(q\) is \(2\alpha\). Equation (3) gives the slope \(|d\omega/dq|=v(vq/R)\le v\), so \(2\alpha v\) is an upper estimate of the frequency width from this cause. Here \(\alpha=7.0\times10^4\) cm⁻¹ and the estimate is 0.37 cm⁻¹. This is well below the splitting, so absorption does not merge the lines.

GaAs/AlAs superlattices with periods of a few nanometres do have folded acoustic lines at tens of cm⁻¹. The assumption whose failure matters most among those sized is the exact layer thickness. One extra GaAs monolayer (about 0.28 nm) in every period, with all else fixed, moves the doublet centre by −1.3 cm⁻¹, an amount comparable to the zone-centre gap. Lattice discreteness, estimated from a chain of rigid molecular layers, moves the folded centre by −0.10 cm⁻¹; this probably overstates the effect, because the bonds inside a molecular layer yield as much as those between layers. Laser heating by 50 K, with a rough relative speed change of \(-5\times10^{-5}\) per kelvin, moves the lower line by −0.06 cm⁻¹ and the upper by −0.08 cm⁻¹; thermal expansion and the change of refractive index are not included. At fixed refractive index, the photon energy loss changes \(vq\) by about −0.002 cm⁻¹, and the layered structure of the optical medium changes it by less. Interface mixing, a finite number of periods and phonon damping were not sized.

Equation (3) also has limits within the elastic model. For large contrast, or for \(q\) near the zone edge, its expansion is not justified and Rytov's equation must be solved directly. At oblique propagation, longitudinal and transverse motion can couple at the interfaces, and the two-component matrix is no longer sufficient. The numerical output lists the values used in the example.

## Computed values

```
GaAs layer: density 5.3 g/cm3, speed 4.7 km/s, 4.0 nm
AlAs layer: density 3.8 g/cm3, speed 5.7 km/s, 2.0 nm
impedances Z1, Z2 = 24.91, 21.66 10^6 kg/(m2 s)
impedance contrast e = 0.1399
transit times t1, t2, t = 0.8511, 0.3509, 1.2019 ps
period D = 6.000 nm, mean speed v = 4.9919 km/s
angle a = 2 pi t1/t = 4.4490 rad, sin a = -0.9655
laser wavelength = 514.5 nm, temperature = 300 K
rough indices: GaAs 4.2+0.4j, AlAs 3.3+0.0j
mean index = 3.9198 + 0.2857 i
backscattering q = 0.09574 1/nm, qD/pi = 0.1828
folded centre W0 = 27.752 cm^-1 = 0.8320 THz
second-order centre shift = 0.0045 cm^-1
active-mode offset A = -0.5967 cm^-1
q=0 active mode (Rytov) = 27.161 cm^-1
q=0 silent mode (Rytov) = 28.352 cm^-1
q=0 gap: Rytov 1.1909, formula 1.1933 cm^-1
folding term v q = 2.5372 cm^-1
half splitting, formula = 2.6064 cm^-1
lower line, Rytov = 25.154 cm^-1 = 0.7541 THz
lower line, finite elements = 25.154 cm^-1
lower line, formula = 25.150 cm^-1
lower line, no contrast = 25.215 cm^-1
upper line, Rytov = 30.360 cm^-1 = 0.9102 THz
upper line, finite elements = 30.360 cm^-1
upper line, formula = 30.363 cm^-1
upper line, no contrast = 30.289 cm^-1
doublet splitting, Rytov = 5.206 cm^-1
period from doublet centre = 5.9990 nm
lower-line share, finite elements, Stokes = 0.632
lower-line share, two-state formula = 0.614
weak-contrast share: elements 0.8454, formula 0.8473
formula error ratio on halving contrast and q = 8.00
absorption coefficient = 6.979e+04 1/cm
absorption line width (upper estimate) = 0.370 cm^-1
monolayer thickness (rough) = 0.283 nm
lattice discreteness shift = -0.101 cm^-1
one extra GaAs monolayer per period = -1.325 cm^-1
rough speed change = -5e-05 1/K, laser heating = 50 K
heating shift = -0.069 cm^-1
layered-optics shift of v q = 0.00008 cm^-1
photon energy-loss shift of v q = -0.00181 cm^-1
```
